# Zero Madelung energy of a point charge in a tetragonal vacuum cell: a program that tests the result

```python
"""
Result under test: a point charge in an a x a x c vacuum cell with a uniform
neutralizing background has Madelung energy
    E = k q^2 M(r) / (2 a),   r = c/a,   k = e^2/(4 pi eps0),
    M(r) = pi r/3 - C + sum' 2/[s (exp(2 pi r s) - 1)],  s = sqrt(m^2+n^2),
    C = 4 - 2 sum' erfc(sqrt(pi) s)/s,
where sum' runs over integer pairs (m, n) other than (0, 0).
M vanishes at r = 3C/pi to within 1e-9 (about 3.72) and at one further,
flat shape r < 1.
Lengths are in nm and energies in eV in the example; q is in units of e.
A dielectric slab (thickness d, permittivity eps) sizes the layer response.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import brentq
from scipy.special import erfc

pi = np.pi
k_coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9   # eV nm


def squared_norms(steps, counts):
    """Squared lengths of all nonzero vectors of a rectangular lattice."""
    total = np.zeros(1)
    for step, count in zip(steps, counts):
        axis = (step * np.arange(-count, count + 1)) ** 2
        total = (total[:, None] + axis[None, :]).ravel()
    return total[total > 0]


def ewald_site_potential(lengths, splitting=1.0):
    """Site potential of unit charges plus background, zero cell average."""
    lengths = np.asarray(lengths, float)
    volume = lengths.prod()
    alpha = splitting * np.sqrt(pi) / volume ** (1 / 3)
    n_real = np.ceil(6.5 / (alpha * lengths)).astype(int)
    n_wave = np.ceil(13 * alpha * lengths / (2 * pi)).astype(int)
    dist = np.sqrt(squared_norms(lengths, n_real))
    wave2 = squared_norms(2 * pi / lengths, n_wave)
    return (np.sum(erfc(alpha * dist) / dist)
            + 4 * pi / volume * np.sum(np.exp(-wave2 / (4 * alpha**2)) / wave2)
            - 2 * alpha / np.sqrt(pi) - pi / (alpha**2 * volume))


s_near = np.sqrt(squared_norms([1, 1], [5, 5]))
C = 4 - 2 * np.sum(erfc(np.sqrt(pi) * s_near) / s_near)


def sheet_coupling(r):
    count = int(6 / r) + 2
    s = np.sqrt(squared_norms([1, 1], [count, count]))
    return np.sum(2 / (s * np.expm1(2 * pi * r * s)))


def M(r):
    return pi * r / 3 - C + sheet_coupling(r)


# Sheet constant from its definition: point sum minus background over a square
def finite_square(n):
    half = n + 0.5
    points = np.sum(1 / np.sqrt(squared_norms([1, 1], [n, n])))
    return half, points - 8 * half * np.arcsinh(1.0)


h1, f1 = finite_square(200)
h2, f2 = finite_square(400)
C_direct = -(h2 * f2 - h1 * f1) / (h2 - h1)
assert abs(C_direct - C) < 1e-6

# Sheet formula against three-dimensional Ewald sums, two splittings
for ratio in (0.15, 0.24, 0.6, 1.0, 2.0, 3.7, 6.0):
    for splitting in (0.9, 1.3):
        assert abs(ewald_site_potential([1, 1, ratio], splitting)
                   - M(ratio)) < 1e-8

# Zeros: closed form and sheet series against roots of the Ewald potential
r_star = 3 * C / pi
r_flat = brentq(M, 0.15, 1.0, xtol=1e-12)


def ewald_ratio(r):
    return ewald_site_potential([1, 1, r])


r_star_ewald = brentq(ewald_ratio, 1.0, 6.0, xtol=1e-11)
r_flat_ewald = brentq(ewald_ratio, 0.15, 1.0, xtol=1e-11)
assert abs(r_star - r_star_ewald) < 1e-7
assert abs(r_flat - r_flat_ewald) < 1e-7
assert abs(r_star - 3.72) < 0.005
scan = np.array([ewald_ratio(r) for r in np.geomspace(0.1, 8, 40)])
assert np.count_nonzero(np.diff(np.sign(scan))) == 2

# Finite size of the charge: explicit periodic Gaussian, density width w
w, r_test = 0.1, 3.0
wave2 = squared_norms([2 * pi, 2 * pi, 2 * pi / r_test], [11, 11, 32])
periodic = 2 * pi / r_test * np.sum(np.exp(-wave2 * w**2) / wave2)
isolated = 1 / (2 * np.sqrt(pi) * w)
mean_square = 3 * w**2
spread_term = 2 * pi * mean_square / (3 * r_test)
assert abs(periodic - isolated - M(r_test) / 2 - spread_term) < 1e-8


# Dielectric slab with the charge at its centre
def slab_response(G, eps, d):
    x = (eps - 1) / (eps + 1) * np.exp(-G * d)
    return 2 * pi / (eps * G) * (1 + x) / (1 - x)


def slab_inplane(a, eps, d):
    """Sum over G != 0 minus the isolated-slab integral (1/length)."""
    count = int(6 * a / d) + 2
    G = 2 * pi / a * np.sqrt(squared_norms([1, 1], [count, count]))
    images = np.sum(slab_response(G, eps, d) - 2 * pi / (eps * G)) / a**2
    rho = (eps - 1) / (eps + 1)
    return -C / (eps * a) + images + 2 * np.log(1 - rho) / (eps * d)


def slab_planar(c, eps, d):
    """Twice the G = 0 energy per area for unit sheet charge."""
    return pi * c / 3 * (1 - (1 - 1 / eps) * (1 - (1 - d / c) ** 3))


def slab_zero(a, eps, d):
    inplane = slab_inplane(a, eps, d)
    return brentq(lambda r: slab_planar(r * a, eps, d) / a**2 + inplane, 1, 6)


def poisson_half_cell(G, source, eps, d, half):
    """Finite differences on 0 <= z <= half, zero slope beyond both ends."""
    n = len(source) - 1
    h = half / n
    bond = np.where((np.arange(n) + 0.5) * h < d / 2, eps, 1.0)
    stiffness = bond / h + G**2 * h * bond / 2
    diagonal = np.zeros(n + 1)
    diagonal[:-1] += stiffness
    diagonal[1:] += stiffness
    banded = np.zeros((2, n + 1))
    banded[0, 1:] = -bond / h
    banded[1] = diagonal
    return solveh_banded(banded, source)


layer_d, eps_el, eps_ion = 0.4, 4.0, 8.0        # nm, rough slab values
half_cell, n_grid = 3.0, 3000
point_source = np.zeros(n_grid + 1)
point_source[0] = 2 * pi
weights = np.ones(n_grid + 1)
weights[[0, -1]] = 0.5
neutral_source = point_source - 2 * pi * weights / weights.sum()
for eps in (1.0, eps_el, eps_ion):
    for G in (3.0, 6.0):
        phi = poisson_half_cell(G, point_source, eps, layer_d, half_cell)
        assert abs(phi[0] / slab_response(G, eps, layer_d) - 1) < 1e-4
    phi = poisson_half_cell(1e-3, neutral_source, eps, layer_d, half_cell)
    twice_energy = 2 * np.dot(neutral_source, phi) / (4 * pi)
    planar = slab_planar(2 * half_cell, eps, layer_d)
    assert abs(twice_energy / planar - 1) < 1e-3     # grid and small G
    if eps == 1.0:
        drop_formula = pi * 2 * half_cell / 2
        assert abs((phi[0] - phi[-1]) / drop_formula - 1) < 1e-3
    else:
        numeric = quad(lambda G: G / (2 * pi) * (
            slab_response(G, eps, layer_d) - 2 * pi / (eps * G)),
            1e-9, 100, limit=200)[0]
        rho = (eps - 1) / (eps + 1)
        assert abs(numeric + 2 * np.log(1 - rho) / (eps * layer_d)) < 1e-6

# Worked example: nearly square supercell of a single AlN layer
lattice = 0.31                                  # nm, rough
side_x, side_y = 7 * lattice, 4 * np.sqrt(3) * lattice
a = np.sqrt(side_x * side_y)
c_star = r_star * a


def energy(c):
    return k_coulomb * M(c / a) / (2 * a)


slope = pi * k_coulomb / (6 * a**2)
step = 0.01
slope_numeric = k_coulomb * (ewald_site_potential([a, a, c_star + step])
                             - ewald_site_potential([a, a, c_star - step])
                             ) / (4 * step)
assert abs(slope_numeric / slope - 1) < 1e-6

c_rect = brentq(lambda c: ewald_site_potential([side_x, side_y, c]),
                a, 6 * a, xtol=1e-10)
rms_radius = 0.2                                # nm, rough
spread_energy = (2 * pi * k_coulomb * rms_radius**2
                 / (3 * a**2 * c_star))
vacuum_drop = pi * k_coulomb * c_star / (2 * a**2)

multiples = (1, 2, 4, 8, 16)
zeros = {m: slab_zero(m * a, eps_el, layer_d) for m in multiples}
scaled = {m: (zeros[m] - r_star) * m * a / layer_d for m in (8, 16)}
limit_coefficient = 2 * scaled[16] - scaled[8]
assert abs(limit_coefficient / (-3 * (eps_el - 1)) - 1) < 0.05  # next order


def slab_energy(side, c, eps):
    return k_coulomb / 2 * (slab_planar(c, eps, layer_d) / side**2
                            + slab_inplane(side, eps, layer_d))


print(f"Sheet constant C, fast series: {C:.6f}")
print(f"Sheet constant C, direct sum: {C_direct:.6f}")
for s_value, number in ((1.0, 4), (np.sqrt(2), 4), (2.0, 4)):
    part = 2 * number * erfc(np.sqrt(pi) * s_value) / s_value
    print(f"Part of C series from s = {s_value:.4f}: {part:.6f}")
print(f"M for the cube, c/a = 1: {M(1.0):.6f}")
print(f"Sheet coupling in M at c/a = 1: {sheet_coupling(1.0):.6f}")
print(f"Sheet coupling in M at the long zero: {sheet_coupling(r_star):.1e}")
print(f"M at c/a = 0.2: {M(0.2):.4f}")
print(f"M at c/a = 5: {M(5.0):.4f}")
print(f"Long-cell zero c/a = 3C/pi: {r_star:.5f}")
print(f"Long-cell zero c/a from Ewald: {r_star_ewald:.5f}")
print(f"Flat-cell zero c/a, sheet series: {r_flat:.5f}")
print(f"Flat-cell zero c/a from Ewald: {r_flat_ewald:.5f}")
print(f"Coulomb constant k: {k_coulomb:.5f} eV nm")
print(f"AlN layer lattice constant (rough): {lattice:.2f} nm")
print(f"Supercell sides: {side_x:.4f} and {side_y:.4f} nm")
print(f"Side a of the equal-area square: {a:.4f} nm")
print(f"Zero-energy height c: {c_star:.3f} nm")
print(f"Flat-cell zero height: {r_flat * a:.3f} nm")
for height in (2.0, 4.0, 6.0, 10.0, 12.0):
    print(f"Energy, q = 1, at c = {height:.1f} nm: {energy(height):.4f} eV")
print(f"Slope dE/dc at the zero: {slope:.4f} eV/nm")
print(f"Zero ratio c/sqrt(area), unequal sides: {c_rect / a:.5f}")
print(f"Rms charge radius (rough): {rms_radius:.2f} nm")
print(f"Energy from charge spread: {1000 * spread_energy:.2f} meV")
print(f"Plane-averaged drop, bare sheet to mid-vacuum: {vacuum_drop:.2f} V")
print(f"Same drop, 4 times wider cell, same c/a: {vacuum_drop / 4:.2f} V")
print(f"Slab thickness (rough): {layer_d:.1f} nm")
print(f"Slab permittivity, electrons only (rough): {eps_el:.0f}")
print(f"Slab permittivity, ions relaxed (rough): {eps_ion:.0f}")
for m in multiples:
    left = slab_energy(m * a, r_star * m * a, eps_el)
    print(f"Slab eps {eps_el:.0f}, side {m * a:.2f} nm: "
          f"zero c/a {zeros[m]:.3f}, E at ideal c/a {left:.4f} eV")
zero_ion = slab_zero(a, eps_ion, layer_d)
left_ion = slab_energy(a, c_star, eps_ion)
print(f"Slab eps {eps_ion:.0f}, side {a:.2f} nm: "
      f"zero c/a {zero_ion:.3f}, E at ideal c/a {left_ion:.4f} eV")
print(f"Large-cell shift times a/d, extrapolated: {limit_coefficient:.3f}")
print(f"Large-cell shift times a/d, -3(eps-1): {-3 * (eps_el - 1):.3f}")
print("all assertions hold")
```

Printed output:

```
Sheet constant C, fast series: 3.900265
Sheet constant C, direct sum: 3.900265
Part of C series from s = 1.0000: 0.097511
Part of C series from s = 1.4142: 0.002222
Part of C series from s = 2.0000: 0.000002
M for the cube, c/a = 1: -2.837297
Sheet coupling in M at c/a = 1: 0.015770
Sheet coupling in M at the long zero: 5.5e-10
M at c/a = 0.2: 1.8297
M at c/a = 5: 1.3357
Long-cell zero c/a = 3C/pi: 3.72448
Long-cell zero c/a from Ewald: 3.72448
Flat-cell zero c/a, sheet series: 0.24016
Flat-cell zero c/a from Ewald: 0.24016
Coulomb constant k: 1.43996 eV nm
AlN layer lattice constant (rough): 0.31 nm
Supercell sides: 2.1700 and 2.1477 nm
Side a of the equal-area square: 2.1588 nm
Zero-energy height c: 8.041 nm
Flat-cell zero height: 0.518 nm
Energy, q = 1, at c = 2.0 nm: -0.9688 eV
Energy, q = 1, at c = 4.0 nm: -0.6536 eV
Energy, q = 1, at c = 6.0 nm: -0.3301 eV
Energy, q = 1, at c = 10.0 nm: 0.3170 eV
Energy, q = 1, at c = 12.0 nm: 0.6405 eV
Slope dE/dc at the zero: 0.1618 eV/nm
Zero ratio c/sqrt(area), unequal sides: 3.72441
Rms charge radius (rough): 0.20 nm
Energy from charge spread: 3.22 meV
Plane-averaged drop, bare sheet to mid-vacuum: 3.90 V
Same drop, 4 times wider cell, same c/a: 0.98 V
Slab thickness (rough): 0.4 nm
Slab permittivity, electrons only (rough): 4
Slab permittivity, ions relaxed (rough): 8
Slab eps 4, side 2.16 nm: zero c/a 2.853, E at ideal c/a 0.3021 eV
Slab eps 4, side 4.32 nm: zero c/a 3.132, E at ideal c/a 0.1034 eV
Slab eps 4, side 8.64 nm: zero c/a 3.373, E at ideal c/a 0.0307 eV
Slab eps 4, side 17.27 nm: zero c/a 3.533, E at ideal c/a 0.0084 eV
Slab eps 4, side 34.54 nm: zero c/a 3.624, E at ideal c/a 0.0022 eV
Slab eps 8, side 2.16 nm: zero c/a 2.287, E at ideal c/a 0.4970 eV
Large-cell shift times a/d, extrapolated: -8.994
Large-cell shift times a/d, -3(eps-1): -9.000
all assertions hold
```
